\section*{Smallest model of hot-electron velocity saturation}

\textbf{Question.} Electrons in lightly doped silicon, with the lattice at 300 K, sit in a uniform field of 50 kV/cm. I assume that their mobility falls as the inverse of the electron temperature and that their excess energy decays with a constant relaxation time. What is the smallest model with these two properties that can be solved in closed form? Does its drift velocity saturate, and does it agree with the energy balance of a gas whose electrons have many different energies?

\medskip
\textbf{Answer.} Two modes are enough: a drift mode and an energy mode. Their steady state is an eigenvector of a $2\times2$ matrix, and the velocity saturates.

\subsection*{The two modes}

Let $q>0$ be the elementary charge, $E>0$ the field magnitude, and $v$ the drift velocity along the electric force. The band is parabolic with isotropic mass $m$, the gas is nondegenerate and uniform, and the electron number is fixed. The mean kinetic energy $W$ defines the electron temperature through $W=\tfrac32 kT_e$. At the lattice temperature $T_0$ it is $W_0=\tfrac32 kT_0$.

Let the momentum relaxation rate be proportional to $W$, with value $\nu_0$ at $W_0$, and let $\tau_w$ be the energy relaxation time. The model is
\begin{equation}
m\frac{dv}{dt}=qE-m\nu_0\frac{W}{W_0}\,v,\qquad
\frac{dW}{dt}=qvE-\frac{W-W_0}{\tau_w}.
\end{equation}
With $\mu_0=q/(m\nu_0)$, the steady state obeys
\begin{equation}
v=\mu_0\frac{T_0}{T_e}E,\qquad
qvE=\frac{3k(T_e-T_0)}{2\tau_w}.
\end{equation}

\subsection*{Solution as a $2\times2$ eigenproblem}

Define a velocity scale and three dimensionless quantities:
\begin{equation}
v_{\rm sat}^2=\frac{3kT_0\mu_0}{2q\tau_w},\qquad
x=\frac{\mu_0E}{v_{\rm sat}},\qquad
y=\frac{v}{v_{\rm sat}},\qquad
\theta=\frac{T_e}{T_0}.
\end{equation}
The energy balance becomes $1+xy=\theta$, and the momentum balance becomes $x=\theta y$. Together they read
\begin{equation}
\begin{pmatrix}1&x\\x&0\end{pmatrix}
\begin{pmatrix}1\\y\end{pmatrix}
=\theta\begin{pmatrix}1\\y\end{pmatrix}.
\end{equation}
The eigenvalue is the temperature ratio, and the second component of the eigenvector is the scaled velocity. The characteristic equation is $\theta^2-\theta-x^2=0$. Its roots have the product $-x^2$, so one is negative and is excluded by $T_e>0$. The other gives
\begin{equation}
T_e=\frac{T_0}{2}\left[1+\sqrt{1+4\left(\frac{\mu_0E}{v_{\rm sat}}\right)^2}\,\right],
\end{equation}
and $y=x/\theta$ gives
\begin{equation}
v=\frac{2\mu_0E}{1+\sqrt{1+4(\mu_0E/v_{\rm sat})^2}}.
\end{equation}

For small $x$, $y=x-x^3+\dots$, which starts as the ohmic law $v=\mu_0E$. For large $x$, $\theta=x+\tfrac12+\dots$ and $y=1-1/(2x)+\dots$, so $v$ tends to $v_{\rm sat}$. Eliminating $\theta$ from the two balances gives
\begin{equation}
E=\frac{v}{\mu_0\,(1-v^2/v_{\rm sat}^2)},
\end{equation}
so $v$ stays below $v_{\rm sat}$ at every finite field. The temperature grows in proportion to the field at large $x$, and the mobility falls by the same factor. The growth of $E$ and the fall of the mobility $\mu$ then cancel in $v=\mu E$.

\subsection*{Is the steady state stable?}

Measure time in units of $\tau_w$, $s=t/\tau_w$, and set $r=\nu_0\tau_w$. Then
\begin{equation}
\frac{dy}{ds}=r(x-\theta y),\qquad
\frac{d\theta}{ds}=xy-(\theta-1).
\end{equation}
Small deviations proportional to $e^{\lambda s}$ obey, with $xy=\theta-1$ in the steady state,
\begin{equation}
\lambda^2+(1+r\theta)\lambda+r(2\theta-1)=0.
\end{equation}
Since $\theta\ge1$ and $r>0$, all coefficients are positive. Both roots therefore have negative real parts, and small deviations decay.

The energy $W$ includes the drift energy, so a physical state needs $mv^2/2\le W$. In the steady state the ratio of the two is $y^2/(2r\theta)$. Because $y<1$ and $\theta\ge1$, the premise $r\ge\tfrac12$ is sufficient.

\subsection*{Numbers}

For the model I take an assumed low-field mobility $\mu_0=$ 1400 cm$^2$/(V\,s) and an assumed energy relaxation time $\tau_w=$ 0.5 ps. They give $v_{\rm sat}=$ 104 km/s. At 50 kV/cm the scaled field is $x=$ 6.72, and the matrix is
\begin{equation}
\begin{pmatrix}1&6.72\\6.72&0\end{pmatrix}.
\end{equation}
Its eigenvalues are −6.24 and 7.24. The positive one gives $T_e=$ 2170 K and $v=$ 96.7 km/s, which is 0.928 of $v_{\rm sat}$. The field supplies 0.484 eV/ps to each electron, and the relaxation term removes 0.484 eV/ps.

The same diagonalisation at two lower fields shows the bend away from the ohmic law:

\medskip
\begin{tabular}{rrrr}
$E$ (kV/cm) & $\mu_0E$ (km/s) & $T_e$ (K) & $v$ (km/s)\\
\hline
1 & 14.0 & 305 & 13.8\\
10 & 140 & 580 & 72.4\\
50 & 700 & 2170 & 96.7
\end{tabular}
\medskip

These values belong to the model with its assumed $\mu_0$ and $\tau_w$.

\subsection*{Comparison with a gas of many energies}

The two-mode model assigns one scattering rate to the whole gas. Now let each electron of kinetic energy $\varepsilon$ have its own momentum relaxation time $\tau_p(\varepsilon)=W_0/(\nu_0\varepsilon)$ and lose energy at the rate $(\varepsilon-W_0)/\tau_w$. Take the isotropic part of the distribution to be Maxwellian at $T_e$, and treat the anisotropy caused by the field to first order. The Boltzmann equation in the relaxation-time approximation then gives the mobility
\begin{equation}
\mu=\frac{2q}{3mkT_e}\,
\frac{\int_0^\infty\tau_p(\varepsilon)\,\varepsilon^{3/2}e^{-\varepsilon/kT_e}\,d\varepsilon}
{\int_0^\infty\varepsilon^{1/2}e^{-\varepsilon/kT_e}\,d\varepsilon}
=\frac{2qW_0}{3m\nu_0kT_e}=\mu_0\frac{T_0}{T_e}.
\end{equation}
The factor $1/\varepsilon$ in $\tau_p$ makes the two integrals proportional, which leaves the factor $W_0/\nu_0$. The mean energy of the Maxwellian is $\tfrac32kT_e$, so the mean loss rate is
\begin{equation}
\left\langle\frac{\varepsilon-W_0}{\tau_w}\right\rangle
=\frac{3k(T_e-T_0)}{2\tau_w}.
\end{equation}

Equating this loss to the supplied power $qvE$ restores the two steady-state equations of the two-mode model. The spread of energies changes neither $T_e$ nor $v$ under these premises. More generally, any uniform gas with $\mu=\mu_0T_0/T_e$ and this mean loss rate has the same $T_e(E)$ and $v(E)$, because the derivation from the two balances onward uses nothing else.